# Spin Purification for Two Electrons in Two Vacancy Orbitals, part 1

(Sections cited here and not found follow in the second part.)

## First half: the formula and its conditions

### Result

Two electrons occupy two real, normalized vacancy orbitals $a$ and $b$ with overlap $s=\langle a|b\rangle$, where $|s|<1$. Let $M=|a\!\uparrow b\!\downarrow|$ be the mixed-spin determinant and $T=|a\!\uparrow b\!\uparrow|$ the normalized triplet determinant built from the same orbitals. Their energies are $E_M$ and $E_T$. The open-shell singlet contained in $M$ has the energy

$$E_S=\frac{E_M-wE_T}{1-w},\qquad w=\frac{\langle S^2\rangle_M}{2}=\frac{1-s^2}{2}. \tag{1}$$

For orthogonal orbitals $s=0$ and $w=1/2$, so that

$$E_S=2E_M-E_T. \tag{2}$$

For the singlet–triplet gap $\Delta=E_S-E_T$, subtracting $E_T$ from (1) gives

$$\Delta=\frac{E_M-wE_T-(1-w)E_T}{1-w}=\frac{E_M-E_T}{1-w}=\frac{2(E_M-E_T)}{2-\langle S^2\rangle_M}. \tag{3}$$

A negative $\Delta$ means that the singlet lies below the triplet.

These relations assume a Hamiltonian that does not act on spin, energies that are expectation values of that Hamiltonian, and identical orbitals in both determinants. Spin is in units of $\hbar$, and formulas are in Hartree atomic units. The energy $E_S$ belongs to one singlet configuration and need not be an eigenvalue.

### Spin functions of two electrons

Write $\alpha$ for spin up and $\beta$ for spin down. In a product such as $\alpha\beta$ the first factor belongs to electron 1. The total spin operator is

$$S^2=(\mathbf s_1+\mathbf s_2)^2=\mathbf s_1^2+\mathbf s_2^2+2\,\mathbf s_1\!\cdot\mathbf s_2=\tfrac32+2\,\mathbf s_1\!\cdot\mathbf s_2,$$

because each electron contributes $\tfrac12(\tfrac12+1)=\tfrac34$. With the ladder operators,

$$\mathbf s_1\!\cdot\mathbf s_2=s_{1z}s_{2z}+\tfrac12(s_{1+}s_{2-}+s_{1-}s_{2+}).$$

On $\alpha\beta$ the first term gives $-\tfrac14\alpha\beta$. In the second, the part $s_{1-}s_{2+}$ turns $\alpha\beta$ into $\beta\alpha$, while $s_{1+}s_{2-}$ gives zero. Hence

$$S^2\alpha\beta=\left(\tfrac32-\tfrac12\right)\alpha\beta+\beta\alpha=\alpha\beta+\beta\alpha,$$

and exchanging the electrons gives the same result for $\beta\alpha$. Define

$$\sigma_S=\frac{\alpha\beta-\beta\alpha}{\sqrt2},\qquad \sigma_T=\frac{\alpha\beta+\beta\alpha}{\sqrt2}.$$

Then $S^2\sigma_S=0$ and $S^2\sigma_T=2\sigma_T$. These are the singlet, $S=0$, and the triplet member with zero spin projection, $S=1$. For $\alpha\alpha$ the ladder terms vanish and $\mathbf s_1\!\cdot\mathbf s_2=\tfrac14$, so $S^2=2$ there as well.

### Splitting the mixed determinant

Introduce the two spatial products

$$A=a(1)b(2),\qquad B=b(1)a(2).$$

The mixed determinant is

$$M=\frac{A\,\alpha\beta-B\,\beta\alpha}{\sqrt2}. \tag{4}$$

It is normalized for every $s$: its two terms have orthogonal spin functions, and each spatial product has norm one.

The definitions of $\sigma_S$ and $\sigma_T$ are inverted by addition and subtraction:

$$\alpha\beta=\frac{\sigma_T+\sigma_S}{\sqrt2},\qquad \beta\alpha=\frac{\sigma_T-\sigma_S}{\sqrt2}.$$

Substitution into (4) gives

$$M=\tfrac12\left[A(\sigma_T+\sigma_S)-B(\sigma_T-\sigma_S)\right]=\tfrac12(A+B)\sigma_S+\tfrac12(A-B)\sigma_T. \tag{5}$$

The singlet is thus paired with a function that is symmetric under exchange of the electron positions, and the triplet with an antisymmetric one, as the Pauli principle requires.

The weights follow from the norms. Since $\langle A|A\rangle=\langle B|B\rangle=1$ and

$$\langle A|B\rangle=\langle a|b\rangle\langle b|a\rangle=s^2,$$

we have $\|A\pm B\|^2=2\pm2s^2$. The prefactor $\tfrac12$ in (5) is squared in the weight, so the singlet weight is $(1+s^2)/4\times2=(1+s^2)/2$ and the triplet weight is

$$w=\frac{1-s^2}{2}.$$

With normalized states

$$S=\frac{A+B}{\sqrt{2(1+s^2)}}\,\sigma_S,\qquad T_0=\frac{A-B}{\sqrt{2(1-s^2)}}\,\sigma_T,$$

equation (5) becomes

$$M=\sqrt{1-w}\;S+\sqrt w\;T_0. \tag{6}$$

The spin expectation value is $0\times(1-w)+2\times w$, so

$$\langle S^2\rangle_M=2w=1-s^2. \tag{7}$$

The mixed determinant has zero spin projection, but its total spin is not sharp. Even for orbitals on distant sites, where $s\to0$, half of it is triplet.

### From weights to energies

The Hamiltonian is

$$H=h(1)+h(2)+g(1,2),$$

where $h$ contains kinetic energy and the attraction to the vacancies, and $g$ is the electron repulsion. It acts on positions alone. Since $\sigma_S$ and $\sigma_T$ are orthogonal, $\langle S|H|T_0\rangle=0$. The expectation value of $H$ in (6) therefore has no cross term:

$$E_M=(1-w)\langle S|H|S\rangle+w\langle T_0|H|T_0\rangle. \tag{8}$$

The triplet determinant is

$$T=\frac{A-B}{\sqrt{2(1-s^2)}}\,\alpha\alpha.$$

It has the same spatial factor as $T_0$. Because $H$ does not touch the spin factor, $\langle T_0|H|T_0\rangle=E_T$. Equation (8) is then

$$E_M=(1-w)E_S+wE_T,$$

and solving for $E_S$ gives (1). The purpose of the triplet calculation is to supply the energy of a component that a single determinant with zero spin projection cannot show separately.

The same result can be checked with matrix elements. Set $D=\langle A|H|A\rangle$ and $X=\langle A|H|B\rangle$. By exchange of electron labels $\langle B|H|B\rangle=D$, and for real orbitals $\langle B|H|A\rangle=X$. In (4) the cross terms vanish through the spins, so $E_M=D$. The two spin states give

$$E_S=\frac{2D+2X}{2(1+s^2)}=\frac{D+X}{1+s^2},\qquad E_T=\frac{D-X}{1-s^2}.$$

Multiplying by their weights and adding,

$$\frac{1+s^2}{2}E_S+\frac{1-s^2}{2}E_T=\frac{D+X}{2}+\frac{D-X}{2}=D=E_M.$$

The exchange term $X$ is absent from $E_M$ and enters the two spin states with opposite signs.

### The orthogonal case in integrals

Use the notation

$$(pq|rt)=\iint p(\mathbf r_1)q(\mathbf r_1)\,g(\mathbf r_1,\mathbf r_2)\,r(\mathbf r_2)t(\mathbf r_2)\,d^3r_1d^3r_2,$$

with $J=(aa|bb)$ and $K=(ab|ab)$. For any $s$,

$$E_M=D=h_{aa}+h_{bb}+J. \tag{9}$$

For $s=0$ the one-electron part of $X$ vanishes, because each of its terms contains $\langle a|b\rangle$. The remainder is $X=K$. Hence

$$E_T=E_M-K,\qquad E_S=E_M+K,\qquad \Delta=2K. \tag{10}$$

For a Coulomb repulsion $g=1/(\varepsilon r_{12})$ with positive permittivity $\varepsilon$, $K$ is the interaction of the real density $\rho(\mathbf r)=a(\mathbf r)b(\mathbf r)$ with itself. In Fourier space

$$K=\frac{1}{(2\pi)^3}\int\frac{4\pi}{\varepsilon k^2}\,|\rho(\mathbf k)|^2\,d^3k\ge0.$$

With orthogonal orbitals, the singlet $S$ therefore cannot lie below its own triplet. If a vacancy pair has a singlet ground state, the energy lowering must come from configurations absent from this $S$. The second half derives that contribution.

### Other electrons

Let the remaining electrons fill core orbitals $k$ in pairs, the same spatial orbital for both spins, orthogonal to $a$ and $b$. Let $c^\dagger_{k\uparrow}$ and $c^\dagger_{k\downarrow}$ create electrons in orbital $k$. The lowering operator $S_-=\sum_p c^\dagger_{p\downarrow}c_{p\uparrow}$ obeys

$$[S_-,c^\dagger_{k\uparrow}]=c^\dagger_{k\downarrow},\qquad [S_-,c^\dagger_{k\downarrow}]=0.$$

Therefore

$$[S_-,c^\dagger_{k\uparrow}c^\dagger_{k\downarrow}]=c^\dagger_{k\downarrow}c^\dagger_{k\downarrow}=0,$$

since two electrons cannot have the same state. The same argument with the spins exchanged applies to $S_+$, and a pair adds zero to $S_z$. All spin operators thus pass through the core pairs and act on the two vacancy electrons alone. Adding the core to every term of (6) leaves the spins and weights unchanged; orthogonality to the core leaves the norms unchanged. The spin-free many-electron Hamiltonian still has no element between singlet and triplet, so (1) holds for total energies.

A spin-polarized core breaks this argument. Suppose one core pair has different spatial orbitals $k$ and $k'$ for its two spins, and that $k,a,k',b$ are linearly independent. Two applications of $S_+$ to the mixed determinant turn both down spins up and leave a nonzero determinant with four parallel spins. A quintet, $S=2$, is therefore present. If $w_1$ and $w_2$ are the triplet and quintet weights,

$$\langle S^2\rangle=2w_1+6w_2,$$

and one expectation value cannot determine both.

Both statements were tested with four electrons in four orbitals and a random spin-free Hamiltonian with matrix elements of order one. For a closed core and $s=0$, $0.3$ and $0.7$, formula (1) differed from the energy of the explicitly projected singlet by at most $2.2\times10^{-16}$, the level of rounding. Rotating the down-spin core orbital by 0.3 rad into an empty orbital, at $s=0$, produced an error of 0.19 in the same units. The size of that second number belongs to this Hamiltonian; its lesson is that the error need not be small.

### What breaks the energy relation

Three further conditions deserve separate attention.

**Relaxed triplet.** Let a separately optimized triplet have energy $E_T+\delta$. Inserting it into (1) gives

$$E_S'=\frac{E_M-w(E_T+\delta)}{1-w}=E_S-\frac{w\delta}{1-w}. \tag{11}$$

Subtracting the relaxed triplet energy gives the inferred gap

$$\Delta'=\Delta-\frac{w\delta}{1-w}-\delta=\Delta-\frac{\delta}{1-w}. \tag{12}$$

If relaxation lowers the triplet, $\delta<0$, the inferred singlet moves up.

**Approximate density functionals.** Equation (8) uses the fact that an expectation value is quadratic in the wavefunction. An approximate functional evaluated on the spin densities of $M$ has no such decomposition in general. Equation (1) is then an assumed mapping between functional energies and spin states, and its error must be judged for the functional in use.

**Spin-dependent interactions.** With spin–orbit coupling, $\langle S|H|T_0\rangle$ need not vanish. For the real orbitals used here this element is purely imaginary, so the cross term $2\sqrt{w(1-w)}\,\mathrm{Re}\langle S|H|T_0\rangle$ is zero and (8) keeps its form. The coupling still mixes singlet and triplet in the eigenstates, so $E_S$ and $E_T$ no longer describe separate spin states, and the three triplet members may have different energies.

### Implementation

1. Obtain $a$ and $b$ and compute $s$. Evaluate $E_M$ from (9), or as the total energy of the corresponding determinant.
2. Keep both orbitals and form $b_\perp=(b-sa)/\sqrt{1-s^2}$. Adding a multiple of $a$ to $b$ leaves the antisymmetric product unchanged, and the division by $\sqrt{1-s^2}$ only normalizes it. The triplet energy is therefore
$$E_T=h_{aa}+h_{b_\perp b_\perp}+(aa|b_\perp b_\perp)-(ab_\perp|ab_\perp),$$
with core terms added if a core is present.
3. Compute $w$ from $s$, or from $\langle S^2\rangle_M$, and use (1).

For a closed core orthogonal to $a$ and $b$ the two routes to $w$ must agree. A disagreement can mean that the core is spin-polarized, that $a$ or $b$ is not orthogonal to it, or that the orbitals have been assigned wrongly.

As $|s|\to1$, $w\to0$ and $M$ becomes a doubly occupied orbital, already a singlet. The triplet determinant cannot be normalized at that point, and no purification is needed. Since $1-w$ lies between $1/2$ and $1$, an error in $E_M$ is enlarged by at most a factor of two.

## Second half: ionic mixing and a vacancy pair

### Symbols and results carried over

The orbitals $a,b$ have overlap $s$. The determinants $M$ (mixed-spin) and $T$ (triplet) have energies $E_M$ and $E_T$, and $w=(1-s^2)/2$ is the triplet weight in $M$. The purified singlet energy is $E_S=(E_M-wE_T)/(1-w)$, with gap $\Delta=E_S-E_T=(E_M-E_T)/(1-w)$. The one-electron operator is $h$, the repulsion integrals are $(pq|rt)$, and for orthogonal orbitals $\Delta=2K\ge0$, where $K=(ab|ab)$.

In this half $a_0,b_0$ denote orthogonal site orbitals on two equivalent vacancies, related by reflection. The integrals $J=(a_0a_0|b_0b_0)$ and $K=(a_0b_0|a_0b_0)$ refer to them, as does $U=(a_0a_0|a_0a_0)$.

### The configuration missing from the orthogonal singlet

With one electron on each site, the spatial singlet is the covalent function

$$C=\frac{a_0b_0+b_0a_0}{\sqrt2},$$

where the first orbital in each product belongs to electron 1. Both electrons may also sit on the same vacancy. The combination even under reflection is the ionic function

$$I=\frac{a_0a_0+b_0b_0}{\sqrt2}.$$

Their energies are

$$E_C=h_{a_0a_0}+h_{b_0b_0}+J+K,\qquad E_I=h_{a_0a_0}+h_{b_0b_0}+U+K.$$

In $E_I$ the two doubly occupied products contribute the average of two equal repulsions, $U$, and their cross terms contribute $K$. The ionic cost is therefore

$$Q=E_I-E_C=U-J.$$

The coupling consists of four matrix elements with prefactor $\tfrac12$. One of them is

$$\langle a_0b_0|H|a_0a_0\rangle=h_{a_0b_0}+(a_0a_0|a_0b_0)\equiv t.$$

The other one-electron term vanishes by orthogonality. Reflection and exchange of the electron labels make all four elements equal, so $\langle C|H|I\rangle=\tfrac12\times4t=2t$. The two-state matrix, with $E_C$ as its zero, and its lower eigenvalue are

$$\begin{pmatrix}0&2t\\2t&Q\end{pmatrix},\qquad E_-=E_C+\frac Q2-\sqrt{\frac{Q^2}{4}+4t^2}. \tag{13}$$

The triplet determinant of $a_0,b_0$ lies at $E_C-2K$. Hence the gap after mixing is

$$E_--E_T=2K+\frac Q2-\sqrt{\frac{Q^2}{4}+4t^2}. \tag{14}$$

For $|t|\ll Q$ the square root is $Q/2+4t^2/Q$ to leading order, so the gap is $2K-4t^2/Q$. The first term favours parallel spins. The second is the energy gained when an electron can visit the other vacancy, which the Pauli principle forbids for parallel spins within these two orbitals.

This part has derived the purified singlet energy and its conditions, and has shown that mixing with ionic configurations can lower the singlet of two orthogonal site orbitals below the triplet. It remains to show how overlapping orbitals include this mixing, and to test the purified gap numerically on a model vacancy pair.
